# Why Semilocal Functionals Miss the Inverse-Cube Physisorption Attraction: test program

```python
"""Why semilocal functionals miss the inverse-cube physisorption attraction.

Result under test: for a closed-shell molecule at distance d from a planar
surface, both neutral and without permanent multipoles, semilocal interaction
energies vanish exponentially with d, whereas
coupled charge fluctuations give -C3/d^3, with
    C3 = alpha0*g0*w0*ws / (8*(w0+ws)).
alpha0: static polarizability volume; w0: molecular excitation energy;
ws: surface-mode energy; g0: static surface response (eps-1)/(eps+1).
Density tails exp(-a*z) (surface) and exp(-b*r) (molecule) give the local
exchange overlap rate kappa = 4*a*b/(3*(a+b)) when a < 3*b and b < 3*a.
Densities are handled in atomic units; the fluctuation model in eV and nm.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.special import spence
from pyscf.dft import libxc

BOHR = const.physical_constants["Bohr radius"][0] * 1e9
HARTREE = const.physical_constants["Hartree energy in eV"][0]
HBAR_C = const.hbar * const.c / const.e * 1e9
COULOMB = const.e / (4 * np.pi * const.epsilon_0) * 1e9

# Rough inputs in the regime of germane above passivated germanium
alpha0 = 0.005        # nm^3
w0 = 12.0             # eV
ion_mol = 11.0        # eV
ion_surf = 5.0        # eV
eps_static = 16.0
lattice = 0.566       # nm, eight atoms with four valence electrons per cell
n_val = 8             # valence electrons of the molecule
temperature = 600.0   # K

bulk_density = 32 / lattice**3
n0 = bulk_density * BOHR**3
wp = np.sqrt(4 * np.pi * n0) * HARTREE
wg = wp / np.sqrt(eps_static - 1)
ws = np.sqrt(wg**2 + wp**2 / 2)
g0 = (eps_static - 1) / (eps_static + 1)
a = 2 * np.sqrt(2 * ion_surf / HARTREE)
b = 2 * np.sqrt(2 * ion_mol / HARTREE)
kappa = 4 * a * b / (3 * (a + b))
assert a < 3 * b and b < 3 * a


# ---------- Fluctuation energy: response integral and coupled modes ----------
def response_product(w):
    """Molecular polarizability times surface response at imaginary energy."""
    eps = 1 + wp**2 / (wg**2 + w**2)
    return alpha0 * w0**2 / (w0**2 + w**2) * (eps - 1) / (eps + 1)


def zero_point_shift(z):
    """Zero-point energy change of a dipole coupled to discrete surface modes."""
    nodes, weights = np.polynomial.laguerre.laggauss(24)
    k = nodes / (2 * z)
    mode_weight = k**2 * weights / (2 * z)
    shift = 0.0
    for polarization in (1.0, 0.5, 0.5):
        bare = np.array([w0**2] + [ws**2] * len(k))
        matrix = np.diag(bare)
        coupling = np.sqrt(polarization * alpha0 * w0**2 * g0 * ws**2
                           * mode_weight)
        matrix[0, 1:] = coupling
        matrix[1:, 0] = coupling
        squares = np.linalg.eigvalsh(matrix)
        assert squares.min() > 0  # static minimum has no dipole
        shift += 0.5 * np.sum(np.sqrt(squares) - np.sqrt(np.sort(bare)))
    return shift


c3 = alpha0 * g0 * w0 * ws / (8 * (w0 + ws))
c3_integral = quad(response_product, 0, np.inf)[0] / (4 * np.pi)
z_fit = np.linspace(1.0, 3.0, 9)
e_fit = np.array([zero_point_shift(z) for z in z_fit])
power = np.polyfit(np.log(z_fit), np.log(-e_fit), 1)[0]
c3_fit = np.sum(-e_fit / z_fit**3) / np.sum(z_fit**-6)
assert np.isclose(c3, c3_integral, rtol=1e-6)
assert abs(power + 3) < 0.01
assert np.isclose(c3_fit, c3, rtol=0.01)


# ---------- Semilocal overlap energy from actual functionals ----------
def energy_density(code, n, grad):
    """XC energy per volume for density n and squared gradient grad**2."""
    shape = n.shape
    n_flat = np.ascontiguousarray(n.ravel())
    if code.startswith("lda"):
        rho = n_flat
    else:
        rho = np.zeros((4, n_flat.size))
        rho[0] = n_flat
        rho[1] = grad.ravel()
    exc = libxc.eval_xc(code, rho, spin=0, deriv=1)[0]
    return (np.asarray(exc).ravel() * n_flat).reshape(shape)


def overlap_xc(distance_nm, step=0.08):
    """Non-additive LDA and PBE energies, in eV, by cylindrical quadrature."""
    d = distance_nm / BOHR
    z = np.arange(-10 + step / 2, d + 15, step)[:, None]
    radius = np.arange(step / 2, 24, step)[None, :]
    n_surf = n0 / (1 + np.exp(a * z))
    slope_surf = -a * n_surf * (1 - n_surf / n0)
    r = np.sqrt(radius**2 + (z - d)**2)
    n_mol = n_val * b**3 / (8 * np.pi) * np.exp(-b * r)
    grad_z = -b * n_mol * (z - d) / r + slope_surf
    grad_r = -b * n_mol * radius / r
    grad_sum = np.sqrt(grad_z**2 + grad_r**2)
    result = []
    for code in ("lda,vwn", "pbe,pbe"):
        diff = (energy_density(code, n_surf + n_mol, grad_sum)
                - energy_density(code, n_surf, np.abs(slope_surf))
                - energy_density(code, n_mol, b * n_mol))
        result.append(np.sum(diff * 2 * np.pi * radius) * step**2 * HARTREE)
    return np.array(result)


distances = np.array([0.5, 0.7, 0.85, 1.0, 1.2, 1.4])
xc = np.array([overlap_xc(z) for z in distances])
lda, pbe = xc[:, 0], xc[:, 1]
vdw = -c3 / distances**3
mesh_shift = overlap_xc(1.0, step=0.05) - xc[3]
assert np.all(np.abs(mesh_shift) < 0.05 * abs(lda[3]))
assert np.all(np.abs(xc[3]) < 1e-2 * abs(vdw[3]))
assert np.all(np.abs(xc[4:]) < 1e-3 * np.abs(vdw[4:, None]))

# Divide by a rough lateral area factor, then compare the decay rate.
# Only its growth with the crossing height is reliable, not the constant 1/kappa.
d_au = distances / BOHR
tail_ratio = n_val * b**3 / (8 * np.pi) / n0
crossing = (a * d_au + np.log(tail_ratio)) / (a + b)
reduced = np.log(np.abs(lda) / (crossing + 1 / kappa))
rate_lda = -(reduced[5] - reduced[3]) / (d_au[5] - d_au[3])
assert np.isclose(rate_lda, kappa, rtol=0.05)
exponents = -np.diff(np.log(np.abs(lda))) / np.diff(np.log(distances))
assert exponents[3] > 10 and exponents[-1] > exponents[0]


# ---------- Electrostatic penetration ----------
def surface_potential(z):
    """Potential of a neutral planar edge, zero far outside."""
    x = np.exp(-a * np.abs(z))
    series = x - x**2 / 4 + x**3 / 9 - x**4 / 16
    dilog = np.where(x < 1e-3, series, -spence(1 + x))
    scale = 4 * np.pi * n0 / a**2
    return scale * np.where(z >= 0, dilog, np.pi**2 / 6 - dilog)


def penetration(distance_nm):
    """Electrostatic energy in eV of the two unrelaxed neutral densities."""
    d = distance_nm / BOHR
    step = 0.002
    z = np.arange(-15 + step / 2, d + 40, step)
    s = np.abs(z - d)
    plane_density = n_val * b / 4 * (1 + b * s) * np.exp(-b * s)
    electrons = np.sum(plane_density * surface_potential(z)) * step
    return (n_val * float(surface_potential(d)) - electrons) * HARTREE


electrostatic = np.array([penetration(z) for z in distances])
tail_formula = (n_val * 4 * np.pi * n0 / a**2 * np.exp(-a * d_au[3])
                * (1 - (1 - (a / b)**2)**-2) * HARTREE)
assert np.isclose(electrostatic[3], tail_formula, rtol=0.01)


# ---------- Self-consistent relaxation and kinetic energy in two wells ----------
def solve_wells(wells):
    """Two electrons per well, local exchange -c*n^(4/3); energy and levels."""
    step, strength = 0.1, 0.2
    x = step * np.arange(-200, 421)
    external = np.zeros_like(x)
    for centre, shape in wells:
        external -= shape * (shape + 1) / 2 / np.cosh(x - centre)**2
    density = np.zeros_like(x)
    off = np.full(len(x) - 1, -0.5 / step**2)
    change = np.inf
    for _ in range(250):
        potential = external - 4 * strength / 3 * np.cbrt(density)
        levels, orbitals = eigh_tridiagonal(
            1 / step**2 + potential, off, select="i",
            select_range=(0, len(wells) - 1))
        energy = (2 * levels.sum()
                  + strength / 3 * np.sum(density**(4 / 3)) * step)
        new = 2 * np.sum(orbitals**2, axis=1) / step
        change = np.max(np.abs(new - density))
        if change < 1e-12:
            break
        density = density + 0.8 * (new - density)
    assert change < 1e-10
    return energy, levels


energy_1, level_1 = solve_wells([(0.0, 0.4)])
energy_2, level_2 = solve_wells([(0.0, 0.6)])
separations = np.array([15.0, 18.0, 21.0])
well_energy = np.array([solve_wells([(0.0, 0.4), (d, 0.6)])[0]
                        - energy_1 - energy_2 for d in separations])
tail_1 = 2 * np.sqrt(-2 * level_1[0])
tail_2 = 2 * np.sqrt(-2 * level_2[0])
well_kappa = 4 * tail_1 * tail_2 / (3 * (tail_1 + tail_2))
well_rate = np.log(abs(well_energy[0] / well_energy[2])) / 6.0
assert tail_1 < 3 * tail_2 and tail_2 < 3 * tail_1
assert np.isclose(well_rate, well_kappa, rtol=0.08)

# ---------- Permanent dipole: explicit image charges, d = 1 nm ----------
dipole = 1e-21 / const.c / const.e * 1e9   # one debye in e nm
gap = 0.01
charges = np.array([1.0, -1.0]) * dipole / gap
places = 1.0 + np.array([0.5, -0.5]) * gap
image_energy = -0.5 * g0 * COULOMB * sum(
    charges[i] * charges[j] / (places[i] + places[j])
    for i in range(2) for j in range(2))
image_formula = -g0 * COULOMB * dipole**2 / 8
assert np.isclose(image_energy, image_formula, rtol=1e-3)

# ---------- Effects left out, sized at d = 1 nm ----------
plane_effect = (1 - 0.05)**-3 - 1
size_effect = quad(lambda u: 0.5 * (1 + 0.15 * u)**-3, -1, 1)[0] - 1


def retarded(w):
    """Response with the retardation factor of a perfect mirror at 1 nm.

    This understates the reduction for a dielectric surface, whose own
    reflection coefficients also change with retardation.
    """
    q = w / HBAR_C
    return response_product(w) * (1 + 2 * q + 2 * q**2) * np.exp(-2 * q)


retardation = quad(retarded, 0, np.inf)[0] / (4 * np.pi * c3) - 1
kt = const.k * temperature / const.e
thermal_terms = response_product(2 * np.pi * kt * np.arange(4000))
thermal_terms[0] *= 0.5
thermal = kt / 2 * thermal_terms.sum() / c3 - 1
neighbour = -3 * (0.75 * alpha0**2 * w0) / 2.0**6

# ---------- Report ----------
print(f"Molecular polarizability volume: {alpha0:.3f} nm^3")
print(f"Molecular excitation energy: {w0:.1f} eV")
print(f"Ionization energies, molecule and surface: {ion_mol:.1f}, {ion_surf:.1f} eV")
print(f"Lattice constant: {lattice:.3f} nm; static permittivity: {eps_static:.0f}")
print(f"Valence electrons in model molecule: {n_val}")
print(f"Bulk valence density: {bulk_density:.1f} nm^-3")
print(f"Bulk plasmon energy: {wp:.2f} eV; oscillator gap: {wg:.2f} eV")
print(f"Surface-mode energy: {ws:.2f} eV; static response g0: {g0:.4f}")
print(f"C3 closed form: {c3*1e3:.4f} meV nm^3 = {c3/HARTREE/BOHR**3:.4f} a.u.")
print(f"C3 response integral: {c3_integral*1e3:.4f} meV nm^3")
print(f"C3 fitted to zero-point curve, 1 to 3 nm: {c3_fit*1e3:.4f} meV nm^3")
print(f"Fitted power of zero-point curve: {power:.4f}")
print(f"Density decay rate, surface a: {a/BOHR:.2f} nm^-1")
print(f"Density decay rate, molecule b: {b/BOHR:.2f} nm^-1")
print(f"Predicted overlap rate kappa: {kappa/BOHR:.2f} nm^-1")
print(f"LDA overlap rate, rough area factor removed: {rate_lda/BOHR:.2f} nm^-1")
print("d (nm) | -C3/d^3 | LDA xc | PBE xc | electrostatic (all meV)")
for row in zip(distances, vdw * 1e3, lda * 1e3, pbe * 1e3, electrostatic * 1e3):
    print("{:.2f} | {:.4f} | {:.3e} | {:.3e} | {:.3e}".format(*row))
print(f"Ratio |LDA xc|/(C3/d^3) at 1 nm: {abs(lda[3]/vdw[3]):.2e}")
print(f"Ratio |PBE xc|/(C3/d^3) at 1 nm: {abs(pbe[3]/vdw[3]):.2e}")
print(f"Mesh shift at 1 nm, LDA: {mesh_shift[0]*1e3:.2e} meV")
print(f"Mesh shift at 1 nm, PBE: {mesh_shift[1]*1e3:.2e} meV")
print(f"Apparent LDA power, 0.5 to 0.7 nm: {exponents[0]:.2f}")
print(f"Apparent LDA power, 1.0 to 1.2 nm: {exponents[3]:.2f}")
print(f"Apparent LDA power, 1.2 to 1.4 nm: {exponents[4]:.2f}")
for d, e in zip(separations, well_energy):
    print(f"Self-consistent wells at {d*BOHR:.3f} nm: {e*HARTREE*1e3:.3e} meV")
print(f"Well decay rate, computed: {well_rate/BOHR:.2f} nm^-1")
print(f"Well decay rate, predicted: {well_kappa/BOHR:.2f} nm^-1")
print(f"Image energy of a 1 debye normal dipole at 1 nm: {image_energy*1e3:.4f} meV")
print(f"Reference plane moved out 0.05 nm, change at 1 nm: {plane_effect*100:.1f} %")
print(f"Independently fluctuating parts on a 0.15 nm shell, change at 1 nm: {size_effect*100:.1f} %")
print(f"Retardation at 1 nm, perfect-mirror factor only: {retardation*100:.2f} %")
print(f"Temperature {temperature:.0f} K, change in C3 from the model's electronic modes: {thermal*100:.3f} %")
print(f"Six neighbours at 2 nm, free-space energy per molecule: {neighbour*1e3:.4f} meV")
print("verified")
```

Running it gives:

```
Molecular polarizability volume: 0.005 nm^3
Molecular excitation energy: 12.0 eV
Ionization energies, molecule and surface: 11.0, 5.0 eV
Lattice constant: 0.566 nm; static permittivity: 16
Valence electrons in model molecule: 8
Bulk valence density: 176.5 nm^-3
Bulk plasmon energy: 15.60 eV; oscillator gap: 4.03 eV
Surface-mode energy: 11.74 eV; static response g0: 0.8824
C3 closed form: 3.2730 meV nm^3 = 0.8117 a.u.
C3 response integral: 3.2730 meV nm^3
C3 fitted to zero-point curve, 1 to 3 nm: 3.2737 meV nm^3
Fitted power of zero-point curve: -3.0002
Density decay rate, surface a: 22.91 nm^-1
Density decay rate, molecule b: 33.98 nm^-1
Predicted overlap rate kappa: 18.25 nm^-1
LDA overlap rate, rough area factor removed: 17.87 nm^-1
d (nm) | -C3/d^3 | LDA xc | PBE xc | electrostatic (all meV)
0.50 | -26.1838 | -1.358e+01 | -9.321e+00 | -1.190e+00
0.70 | -9.5422 | -5.198e-01 | -5.107e-01 | -1.241e-02
0.85 | -5.3295 | -4.283e-02 | -4.640e-02 | -4.002e-04
1.00 | -3.2730 | -3.409e-03 | -3.726e-03 | -1.288e-05
1.20 | -1.8941 | -1.115e-04 | -1.182e-04 | -1.318e-07
1.40 | -1.1928 | -3.497e-06 | -3.583e-06 | -1.349e-09
Ratio |LDA xc|/(C3/d^3) at 1 nm: 1.04e-03
Ratio |PBE xc|/(C3/d^3) at 1 nm: 1.14e-03
Mesh shift at 1 nm, LDA: 6.26e-08 meV
Mesh shift at 1 nm, PBE: -1.71e-07 meV
Apparent LDA power, 0.5 to 0.7 nm: 9.70
Apparent LDA power, 1.0 to 1.2 nm: 18.76
Apparent LDA power, 1.2 to 1.4 nm: 22.46
Self-consistent wells at 0.794 nm: -1.206e-02 meV
Self-consistent wells at 0.953 nm: -5.098e-04 meV
Self-consistent wells at 1.111 nm: -2.103e-05 meV
Well decay rate, computed: 20.00 nm^-1
Well decay rate, predicted: 20.14 nm^-1
Image energy of a 1 debye normal dipole at 1 nm: -0.0688 meV
Reference plane moved out 0.05 nm, change at 1 nm: 16.6 %
Independently fluctuating parts on a 0.15 nm shell, change at 1 nm: 4.7 %
Retardation at 1 nm, perfect-mirror factor only: -0.06 %
Temperature 600 K, change in C3 from the model's electronic modes: -0.000 %
Six neighbours at 2 nm, free-space energy per molecule: -0.0105 meV
verified
```
